# Relativistic NMR shielding of 1s one-electron ions with a point nucleus, part 1

(Sections cited here and not found follow in the second part.)

**Question.** I am trying to reproduce the NMR shielding constant of a one-electron ion in the $1s$ state from the Dirac equation with a point nucleus. The expansion is supposed to be $\sigma = Z\alpha^2/3 + (97/108)Z^3\alpha^4+\dots$. The first term is the Lamb value $\alpha^2\langle 1/r\rangle/3$, which normally comes from the $A^2$ term, but the Dirac Hamiltonian has no such term. A second-order sum over bound and positive-continuum states gives almost nothing. On a radial grid the hyperfine operator $1/r^2$ makes my equations singular at the origin, and in the $s_{1/2}$ channel the linear system is singular too. How is this calculation set up, which channels enter, and where does $97/108$ come from?

**Answer.** With $z=Z\alpha$ and $\gamma=\sqrt{1-z^2}$, the shielding is

$$\sigma=\tfrac49 S_{-1}+\tfrac29 S_{2},\qquad S_{-1}=Z\alpha^2\Big[\frac{3}{2\gamma-1}-\frac{2}{\gamma}-\frac12\Big],\qquad S_2=Z\alpha^2\,\frac{\gamma+2}{3(1+\gamma)},$$

$$\sigma=Z\alpha^2\Big[\frac13+\frac{97}{108}z^2+\frac{289}{216}z^4+\dots\Big].$$

It holds for one electron, a fixed point charge carrying a point dipole, no QED and no recoil, and only for $\gamma>1/2$, that is $Z<\sqrt3/(2\alpha)=118.677$. Your two terms are correct as the start of a series that converges for $z^2<3/4$.

### Definition and perturbations

Units are Hartree atomic units: electron charge $-1$, $c=1/\alpha$, $\mu_0/4\pi=\alpha^2$. Bold $\boldsymbol\alpha$ denotes the Dirac matrices, with $\boldsymbol\sigma$ in both off-diagonal blocks. The Hamiltonian is $H=c\boldsymbol\alpha\cdot(\mathbf p+\mathbf A)+\beta c^2-Z/r$ with $\mathbf A=\tfrac12\mathbf B\times\mathbf r+\alpha^2\boldsymbol\mu\times\mathbf r/r^3$. The cyclic property of the triple product, $\boldsymbol\alpha\cdot(\mathbf B\times\mathbf r)=\mathbf B\cdot(\mathbf r\times\boldsymbol\alpha)$, gives

$$V_B=\frac c2\,\mathbf B\cdot(\mathbf r\times\boldsymbol\alpha),\qquad V_\mu=c\alpha^2\,\boldsymbol\mu\cdot\frac{\mathbf r\times\boldsymbol\alpha}{r^3}.$$

The nuclear Zeeman energy is written $-\boldsymbol\mu\cdot\mathbf B\,(1-\sigma)$, so the electron must supply $+\sigma\,\boldsymbol\mu\cdot\mathbf B$. The $1s$ level is doubly degenerate, so degenerate perturbation theory is needed. Its effective operator on the level has a first-order part (electron Zeeman and hyperfine splitting, whose mutual mixing is the Breit–Rabi problem and is not shielding) and a second-order part $VGV$ with

$$G=\sum_n{}'\frac{|n\rangle\langle n|}{E_a-E_n}.$$

The prime removes both $1s$ substates, and the sum includes the negative-energy continuum. The shielding is the part bilinear in $\mathbf B$ and $\boldsymbol\mu$, namely $W=V_BGV_\mu+V_\mu GV_B$. Both orderings are present, and the prefactor of each is $(c/2)(c\alpha^2)=1/2$.

### Angular reduction

Write $\psi=r^{-1}(P\,\Omega_{\kappa m},\ iQ\,\Omega_{-\kappa m})$ with real $P,Q$. The spinor harmonics obey $\boldsymbol\sigma\cdot\mathbf L\,\Omega_\kappa=-(1+\kappa)\Omega_\kappa$ and $\sigma_r\Omega_\kappa=-\Omega_{-\kappa}$, where $\sigma_r=\boldsymbol\sigma\cdot\mathbf n$, $\mathbf n=\mathbf r/r$. From $\sigma_k\sigma_l=\delta_{kl}+i\epsilon_{klm}\sigma_m$,

$$(\mathbf n\times\boldsymbol\sigma)\sigma_r=\mathbf n\times\mathbf n+i\,\mathbf n\times(\mathbf n\times\boldsymbol\sigma)=i\,\mathbf O,\qquad \mathbf O=\mathbf n\sigma_r-\boldsymbol\sigma,$$

and the Hermitian conjugate is $\sigma_r(\mathbf n\times\boldsymbol\sigma)=-i\mathbf O$. Between states $n$ and $a$, the matrix $\mathbf n\times\boldsymbol\alpha$ couples upper to lower and lower to upper components, giving $iP_nQ_a\langle\Omega_{\kappa_n}|\mathbf n\times\boldsymbol\sigma|\Omega_{-\kappa_a}\rangle-iQ_nP_a\langle\Omega_{-\kappa_n}|\mathbf n\times\boldsymbol\sigma|\Omega_{\kappa_a}\rangle$. Replace $\Omega_{-\kappa}$ by $-\sigma_r\Omega_\kappa$. The first term acquires the factor $i(-1)(i)=1$ and the second $(-i)(-1)(-i)=1$, so

$$\langle n|r^k(\mathbf n\times\boldsymbol\alpha)|a\rangle=\langle\Omega_{\kappa_n}|\mathbf O|\Omega_{\kappa_a}\rangle\,R^{(k)}_{na},\qquad R^{(k)}_{na}=\int_0^\infty r^k(P_nQ_a+Q_nP_a)\,dr .$$

$V_B$ has $k=1$ and $V_\mu$ has $k=-2$.

For $1s$, $\kappa_a=-1$ and $\Omega_{-1}=\chi/\sqrt{4\pi}$ with a constant spinor $\chi$. Split $O_i=-\tfrac23\sigma_i+(n_in_j-\tfrac13\delta_{ij})\sigma_j$. Acting on $\chi$, the first piece has $l=0$ ($\kappa=-1$) and the second has $l=2$. Since $\mathbf O$ is a vector operator under $\mathbf J$, it reaches only $j=1/2$ and $3/2$ from $j=1/2$, so the $l=2$ piece is pure $d_{3/2}$, $\kappa=+2$. These two channels are the only ones.

Let $\Pi_\kappa$ project on the angular space of $\kappa$. The radial integrals are real, so both orderings in $W$ carry the same radial sum, and

$$W=\tfrac12B_i\mu_j\sum_\kappa S_\kappa\,\langle O_i\Pi_\kappa O_j+O_j\Pi_\kappa O_i\rangle,\qquad S_\kappa=\sum_n{}'\frac{R^{(1)}_{an}R^{(-2)}_{na}}{E_a-E_n},$$

where the bracket is an average over the sphere and is a $2\times2$ spin matrix. For $\kappa=-1$ it is $\tfrac49\{\sigma_i,\sigma_j\}=\tfrac89\delta_{ij}$. For the sum of both channels the projector drops out. Using $\sigma_r^2=1$ and $\{\sigma_r,\sigma_j\}=2n_j$,

$$\{O_i,O_j\}=2n_in_j-n_i\{\sigma_r,\sigma_j\}-n_j\{\sigma_i,\sigma_r\}+2\delta_{ij}=2(\delta_{ij}-n_in_j),$$

whose average is $\tfrac43\delta_{ij}$. The $\kappa=2$ bracket is therefore $\tfrac43-\tfrac89=\tfrac49$ times $\delta_{ij}$. Both are multiples of the unit spin matrix, so $W=(\tfrac49S_{-1}+\tfrac29S_2)\,\boldsymbol\mu\cdot\mathbf B$, isotropic and the same for both $m$.

This already answers your first puzzle. For small $Z$, $Q_a$ is of order $z$ relative to $P_a$, so $R_{na}\approx\int r^kQ_nP_a\,dr$ is largest for negative-energy states, whose $Q_n$ is the large component. For these $E_a-E_n\approx2c^2$, and their $Q_n$ form a complete radial set at leading order. Closure gives $S_\kappa\to\int P_a^2\,r\,r^{-2}dr/2c^2=Z\alpha^2/2$ in each channel, and $\sigma\to(\tfrac49+\tfrac29)Z\alpha^2/2=Z\alpha^2/3$. Between positive-energy states $V_B$ reduces to $\tfrac12\mathbf B\cdot(\mathbf L+2\mathbf S)$, which maps $1s$ into the excluded level, so those states give nothing at this order. At leading order in $z$ the whole Lamb term therefore comes from the negative-energy states. This division holds only for small $Z$: the positive-energy states enter at order $z^2Z\alpha^2$ with a coefficient near 2, more than the whole $97/108$ term, and supply about $0.04\,\%$ of $\sigma$ at $Z=1$, about $23\,\%$ at $Z=30$ and over $90\,\%$ at $Z=90$. Dropping the $d_{3/2}$ channel gives $2/9$ in place of $1/3$.

### Radial equations and ground state

Apply $\boldsymbol\sigma\cdot\mathbf p=-i\sigma_r(\partial_r-\boldsymbol\sigma\cdot\mathbf L/r)$. On $(P/r)\Omega_\kappa$ it gives $-i\sigma_r\,r^{-1}(P'+\kappa P/r)\Omega_\kappa=i\,r^{-1}(P'+\kappa P/r)\Omega_{-\kappa}$. On $i(Q/r)\Omega_{-\kappa}$ it gives $\sigma_r\,r^{-1}(Q'-\kappa Q/r)\Omega_{-\kappa}=r^{-1}(-Q'+\kappa Q/r)\Omega_\kappa$. The radial Hamiltonian on $(P,Q)$ is

$$h_\kappa=\begin{pmatrix}c^2-Z/r & c(-\partial_r+\kappa/r)\\ c(\partial_r+\kappa/r) & -c^2-Z/r\end{pmatrix}.$$

Set $E_a=c^2\gamma$, $f=r^\gamma e^{-Zr}$, $a=\sqrt{1+\gamma}$, $b=\sqrt{1-\gamma}$, so that $ab=z$, $Z=cab$ and $a^2+b^2=2$. For a constant vector $v_n=(p_n,q_n)$, the derivative $(fr^n)'=fr^n[(\gamma+n)/r-Z]$ gives $(h_\kappa-E_a)fr^nv_n=f[r^{n-1}K_nv_n+r^nMv_n]$ with

$$K_n=\begin{pmatrix}-Z& c(\kappa-\gamma-n)\\ c(\kappa+\gamma+n)&-Z\end{pmatrix},\qquad M=c^2\begin{pmatrix}b^2&ab\\-ab&-a^2\end{pmatrix}.$$

Two facts do all the work. First, $Mv=c^2(bp+aq)\,(b,-a)$, so $M(a,-b)=0$. Second, with $Za=cb(1+\gamma)$ and $Zb=ca(1-\gamma)$,

$$K_n(a,-b)=c\,\big(-b(1+\kappa-n),\ a(1+\kappa+n)\big).$$

For $\kappa=-1$, $n=0$ this vanishes, so $\phi_a=Nf(a,-b)$ is the ground state with energy $c^2\gamma$. Normalization gives $N^2\int f^2r^k\,dr=\tfrac12\langle r^k\rangle$, with $\langle r^k\rangle=\Gamma(2\gamma+1+k)/[\Gamma(2\gamma+1)(2Z)^k]$:

$$\langle r\rangle=\frac{2\gamma+1}{2Z},\qquad\langle r^{-1}\rangle=\frac Z\gamma,\qquad\langle r^{-2}\rangle=\frac{2Z^2}{\gamma(2\gamma-1)}.$$

### Replacing the sum by an equation

Let $\tau$ be the matrix that swaps $P$ and $Q$, so $R^{(k)}_{na}=\langle n|r^k\tau|a\rangle$. Define $\delta_B=\sum'_n|n\rangle R^{(1)}_{na}/(E_a-E_n)$. Applying $h_\kappa-E_a$ turns each term into $-|n\rangle R^{(1)}_{na}$, and completeness gives

$$(h_\kappa-E_a)\,\delta_B=-(r\tau-\lambda)\phi_a,\qquad S_\kappa=\int_0^\infty r^{-2}\,\phi_a\cdot\tau\delta_B\,dr .$$

For $\kappa=-1$ the missing term of the sum gives $\lambda=R^{(1)}_{aa}$ and the condition $\langle\phi_a|\delta_B\rangle=0$. For $\kappa=2$ nothing is missing, $\lambda=0$, and $E_a$ lies in the gap between the negative-energy continuum and the lowest $d_{3/2}$ level, so the solution is unique. All negative-energy states are included automatically, and the source vanishes at the origin. After division by $Nf$, a source $-(r^k\tau-\lambda)\phi_a$ reads $r^k(b,-a)+\lambda(a,-b)$.

### The channel $\kappa=-1$

Try $\delta_B=Nf(v_0+v_1r)$ and match powers.

Order $r^{-1}$: $K_0v_0=0$, so $v_0=t_0(a,-b)$, and then $Mv_0=0$.

Order $r^0$: $K_1v_1=\lambda(a,-b)$, with $K_1=\begin{pmatrix}-Z&-c(2+\gamma)\\c\gamma&-Z\end{pmatrix}$ and $\det K_1=c^2(1-\gamma^2)+c^2\gamma(2+\gamma)=c^2(1+2\gamma)$. Inverting,

$$v_1=\frac{\lambda\,\big(-Za-c(2+\gamma)b,\ -c\gamma a+Zb\big)}{c^2(1+2\gamma)}=\frac{\lambda\,\big(-b(3+2\gamma),\ a(1-2\gamma)\big)}{c(1+2\gamma)} .$$

Order $r^1$: $Mv_1=(b,-a)$ requires $bp_1+aq_1=1/c^2$. The combination is $-(1-\gamma)(3+2\gamma)+(1+\gamma)(1-2\gamma)=(-3+\gamma+2\gamma^2)+(1-\gamma-2\gamma^2)=-2$. Hence

$$\lambda=-\frac{2\gamma+1}{2c},\qquad v_1=\frac1{2c^2}\big(b(3+2\gamma),\ a(2\gamma-1)\big).$$

The direct value is $R^{(1)}_{aa}=-2ab\cdot\tfrac12\langle r\rangle=-(2\gamma+1)/2c$, the same. It also checks the signs of $V_B$: for $m=1/2$ the Zeeman energy is $(c/2)B(-\tfrac23)\lambda=(1+2\gamma)B/6$, and equating this to $g\mu_BBm=gB/4$ gives the Breit factor $g=2(1+2\gamma)/3$, which tends to 2.

Orthogonality fixes $t_0$: $(a,-b)\cdot v_0=2t_0$ and $(a,-b)\cdot v_1=ab[(3+2\gamma)-(2\gamma-1)]/2c^2=2ab/c^2$, so $2t_0+2ab\langle r\rangle/c^2=0$ and $t_0=-(2\gamma+1)/2c^3$. No other homogeneous solution may be added: the second one behaves as $r^{-\gamma}$ and is not square integrable for $\gamma>1/2$.

The integrand contains $(a,-b)\cdot\tau v=aq-bp\equiv w(v)$. Here $w(v_0)=-2abt_0=z(2\gamma+1)/c^3$ and

$$w(v_1)=\frac{(1+\gamma)(2\gamma-1)-(1-\gamma)(3+2\gamma)}{2c^2}=\frac{2\gamma^2+\gamma-2}{c^2}.$$

Then $S_{-1}=\tfrac12[w(v_1)\langle r^{-1}\rangle+w(v_0)\langle r^{-2}\rangle]$. With $zZ^2/c^3=z^2Z/c^2=(1-\gamma^2)Z\alpha^2$,

$$S_{-1}=\frac{Z\alpha^2}{2\gamma}\Big[2\gamma^2+\gamma-2+\frac{2(1-\gamma^2)(2\gamma+1)}{2\gamma-1}\Big].$$

Over the common denominator the numerator is $(4\gamma^3-5\gamma+2)+(-4\gamma^3-2\gamma^2+4\gamma+2)=4-\gamma-2\gamma^2$, so $S_{-1}=Z\alpha^2(4-\gamma-2\gamma^2)/[2\gamma(2\gamma-1)]$. In partial fractions, the limit $\gamma\to\infty$ gives the constant $-1/2$, the value at $\gamma=0$ gives $4/(-2)=-2$ as coefficient of $1/\gamma$, and the value at $\gamma=1/2$ gives $3$ as coefficient of $1/(2\gamma-1)$. This is the stated form.

The pole at $\gamma=1/2$ comes from $\langle r^{-2}\rangle$: the integrand behaves as $r^{2\gamma-2}$ at the origin. For $\gamma\le1/2$ the point-nucleus shielding does not exist.

Using $r^{-2}$ as the source in this channel is the harder road. Order $r^{-2}$ gives $v_{-1}=(-a,3b)/[c(1-2\gamma)]$, for which $Mv_{-1}$ is a nonzero multiple of $(b,-a)$. The range of the singular matrix $K_0=-c\begin{pmatrix}ab&a^2\\b^2&ab\end{pmatrix}$ is along $(a,b)$, orthogonal to it, so order $r^{-1}$ cannot be met by powers and a logarithm appears.

The shielding has been reduced to $\sigma=\tfrac49S_{-1}+\tfrac29S_2$, and the $s_{1/2}$ sum $S_{-1}$ has been found in closed form. The $d_{3/2}$ sum $S_2$, the expansion that yields $97/108$, the radial numerics and the worked examples remain.
